# Crystalline trimethylaluminium: the lattice energy must be referred to dimers: a program that tests the result

```python
"""Result under test: for a crystal made of dimers,
    X = E_crystal/2 - E_monomer = (E_lattice - D_e)/2,
where E_crystal is per dimer, E_lattice = E_crystal - E_dimer, and
D_e = 2 E_monomer - E_dimer.  X is not the molecular lattice energy.
Model: each AlMe3 is a Lennard-Jones site; a bridge joins two sites.
d = bridge length, q = dimensionless monomer deformation, m(d) = Morse
profile.  Energies are in eV, lengths in nm; a free monomer has energy zero.
The parameters are round values.  The bridge length and D_e are realistic for
trimethylaluminium, but the deformation energy, about 0.12 eV per monomer, is
far below the roughly 1 eV of the real molecule.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize, minimize_scalar

EPS, SIGMA = 0.035, 0.55
BRIDGE_W, COUPLING, STIFFNESS = 0.64, 0.50, 1.00
BRIDGE_LENGTH, MORSE_ALPHA = 0.26, 15.0
POLARIZABILITY = 0.008       # monomer polarizability volume, nm^3
ENTROPY = 0.0018             # dimer dissociation, eV/K, standard state 1 bar
T_REF, P_REF = 270.0, 2.0    # K and Torr, dimer vapour over the crystal
T_COLD = 250.0
MONOMER_ENERGY = 0.0
KB = const.k / const.e
EV_TO_KJMOL = const.e * const.N_A / 1000
BAR_TO_TORR = const.bar / const.torr


def morse(d):
    y = np.exp(-MORSE_ALPHA * (d - BRIDGE_LENGTH))
    return 2 * y - y**2


def morse_slope(d):
    y = np.exp(-MORSE_ALPHA * (d - BRIDGE_LENGTH))
    return -2 * MORSE_ALPHA * (y - y**2)


def bridge_energy(d, q1, q2):
    return (STIFFNESS * (q1**2 + q2**2) / 2
            - (BRIDGE_W + COUPLING * (q1 + q2)) * morse(d))


def relaxed_q(d):
    return COUPLING * morse(d) / STIFFNESS


def pair_offsets(d, axis, dimer):
    if not dimer:
        return np.zeros((1, 3))
    return np.array([0 * axis, 0 * axis, d * axis, -d * axis])


def neighbour_indices(cell, cutoff):
    n = np.arange(-12, 13)
    grid = np.array(np.meshgrid(n, n, n, indexing="ij")).reshape(3, -1).T
    r = np.linalg.norm(grid @ cell, axis=1)
    return grid[(r > 1e-9) & (r < cutoff)]


def tail_energy(cell, count, pairs):
    # Continuum attraction outside a sphere holding count + 1 molecules.
    volume = abs(np.linalg.det(cell))
    radius3 = 3 * (count + 1) * volume / (4 * np.pi)
    return -pairs * 8 * np.pi * EPS * SIGMA**6 / (3 * volume * radius3)


def packing_energy(cell, d, axis, indices, dimer=True):
    offsets = pair_offsets(d, axis, dimer)
    vectors = (indices @ cell)[None, :, :] + offsets[:, None, :]
    s6 = (SIGMA**2 / np.sum(vectors**2, axis=2))**3
    return (2 * EPS * np.sum(s6**2 - s6)
            + tail_energy(cell, len(indices), len(offsets)))


def crystal_energy(cell, d, axis, indices, dimer=True):
    energy = packing_energy(cell, d, axis, indices, dimer)
    if dimer:
        q = relaxed_q(d)
        energy += bridge_energy(d, q, q)
    return energy


def relax_crystal(cell, d, axis, cutoff, dimer=True):
    for _ in range(3):
        indices = neighbour_indices(cell, cutoff)
        old_cell, old_d = cell.copy(), d

        def unpack(x):
            strain = np.eye(3) + 0.02 * x[:9].reshape(3, 3)
            return old_cell @ strain, old_d + 0.002 * x[9]

        def objective(x):
            new_cell, new_d = unpack(x)
            return crystal_energy(new_cell, new_d, axis, indices, dimer)

        result = minimize(objective, np.zeros(10), method="BFGS",
                          options={"gtol": 1e-6, "maxiter": 300})
        cell, d = unpack(result.x)
    return cell, d, indices, result.fun


def expansion_force(scale, cell, d, axis, indices, dimer=True):
    offsets = pair_offsets(d, axis, dimer)
    centres = indices @ cell
    vectors = scale * centres[None, :, :] + offsets[:, None, :]
    r2 = np.sum(vectors**2, axis=2)
    s6 = (SIGMA**2 / r2)**3
    slope_over_r = 4 * EPS * (-12 * s6**2 + 6 * s6) / r2
    projection = np.sum(vectors * centres[None, :, :], axis=2)
    tail = tail_energy(scale * cell, len(indices), len(offsets))
    return 0.5 * np.sum(slope_over_r * projection) - 6 * tail / scale


def separation_work(cell, d, axis, indices, dimer=True):
    nodes, weights = np.polynomial.legendre.leggauss(40)
    work = 0.0
    for inverse_scale, weight in zip((nodes + 1) / 2, weights / 2):
        scale = 1 / inverse_scale
        local_d = d
        if dimer:
            local_d = minimize_scalar(
                lambda z: crystal_energy(scale * cell, z, axis, indices),
                bounds=(0.22, 0.30), method="bounded",
                options={"xatol": 1e-9}).x
        work += weight * scale**2 * expansion_force(
            scale, cell, local_d, axis, indices, dimer)
    return work


# Gas dimer: minimize all coordinates, then integrate the bridge force.
gas = minimize(lambda x: bridge_energy(0.01 * x[0], 0.1 * x[1], 0.1 * x[2]),
               [28.0, 1.0, 2.0], method="BFGS", options={"gtol": 1e-7})
gas_d, gas_q = 0.01 * gas.x[0], 0.1 * gas.x[1]
dimer_energy = gas.fun
dissociation = 2 * MONOMER_ENERGY - dimer_energy


def bridge_force(d):
    return -(BRIDGE_W + 2 * COUPLING * relaxed_q(d)) * morse_slope(d)


bond_work = quad(bridge_force, gas_d, gas_d + 2.0, epsabs=1e-10, limit=200)[0]
assert abs(bond_work - dissociation) < 1e-7
assert abs(dissociation - BRIDGE_W - COUPLING**2 / STIFFNESS) < 1e-7

# Dimer crystal from three orientations, with symmetry deliberately broken.
fcc = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / np.sqrt(2)
rng = np.random.default_rng(4)
packings = []
for direction in ([0, 0, 1], [1, 1, 0], [1, 1, 1]):
    axis = np.array(direction) / np.linalg.norm(direction)
    start = 0.80 * fcc @ (np.eye(3) + 0.02 * rng.normal(size=(3, 3)))
    relaxed = relax_crystal(start, gas_d, axis, 3.0)
    packings.append((relaxed[3], relaxed[0], relaxed[1], axis))
packings.sort(key=lambda item: item[0])
small_energy, cell, crystal_d, axis = packings[0]
packing_spread = packings[-1][0] - packings[0][0]
cell, crystal_d, indices, crystal = relax_crystal(cell, crystal_d, axis, 4.5)
cutoff_shift = crystal - small_energy
assert abs(cutoff_shift) < 1e-3
assert abs(expansion_force(1.0, cell, crystal_d, axis, indices)) < 1e-3

lattice = crystal - dimer_energy
monomer_difference = crystal / 2 - MONOMER_ENERGY
sep_work = separation_work(cell, crystal_d, axis, indices)
assert abs(sep_work + lattice) < 1e-5
assert abs(sep_work + bond_work + 2 * monomer_difference) < 1e-5
assert abs(sep_work + 2 * monomer_difference) > 0.1

crystal_q = relaxed_q(crystal_d)
deformation = STIFFNESS * crystal_q**2 / 2
frozen_difference = crystal / 2 - (MONOMER_ENERGY + deformation)
packing = packing_energy(cell, crystal_d, axis, indices)
dimer_strain = bridge_energy(crystal_d, crystal_q, crystal_q) - dimer_energy
assert dimer_strain > -1e-9
site_vectors = ((indices @ cell)[None, :, :]
                + pair_offsets(crystal_d, axis, True)[:, None, :])
nearest_site = np.min(np.linalg.norm(site_vectors, axis=2))
assert nearest_site > 1.5 * crystal_d

# Control: an unbridged monomer crystal has the monomer as its molecule.
mono_cell, _, mono_indices, mono_crystal = relax_crystal(
    1.10 * SIGMA * fcc, gas_d, axis, 4.5, dimer=False)
mono_work = separation_work(mono_cell, gas_d, axis, mono_indices, dimer=False)
n = np.arange(-30, 31)
i, j, k = np.meshgrid(n, n, n, indexing="ij")
distance2 = (i**2 + j**2 + k**2) / 2
mask = ((i + j + k) % 2 == 0) & (distance2 > 0)
sum6 = np.sum(distance2[mask]**(-3.0))
sum12 = np.sum(distance2[mask]**(-6.0))
fcc_energy = -EPS * sum6**2 / (2 * sum12)
assert abs(mono_crystal / fcc_energy - 1) < 1e-3  # finite direct-sum radius
assert abs(mono_work + mono_crystal - MONOMER_ENERGY) < 1e-5
assert monomer_difference < mono_crystal


# Vapour equilibrium, using the independently integrated works.
def equilibrium_constant(T):
    return BAR_TO_TORR * np.exp(ENTROPY / KB - bond_work / (KB * T))


def vapour(T):
    dimer_p = P_REF * np.exp(-sep_work / KB * (1 / T - 1 / T_REF))
    return dimer_p, np.sqrt(equilibrium_constant(T) * dimer_p)


def apparent_energy(pressure):
    b, h = 1 / T_REF, 1e-7
    return -KB * (np.log(pressure(1 / (b + h)))
                  - np.log(pressure(1 / (b - h)))) / (2 * h)


monomer_slope = apparent_energy(lambda T: vapour(T)[1])
total_slope = apparent_energy(lambda T: sum(vapour(T)))
assert abs(monomer_slope + monomer_difference) < 1e-5
assert abs(total_slope + lattice) < 0.01


def dissociated_fraction(T, pressure):
    K = equilibrium_constant(T)
    fraction = np.sqrt(K / (K + 4 * pressure))
    pm = brentq(lambda p: p**2 - K * (pressure - p), 0, pressure,
                xtol=1e-14)
    direct = (pm / 2) / (pm / 2 + pressure - pm)
    assert abs(fraction - direct) < 1e-8
    return fraction


cool_fraction = dissociated_fraction(300.0, 10.0)
hot_fraction = dissociated_fraction(500.0, 1.0)


def cold_pressure(energy):
    return P_REF * np.exp(-energy / KB * (1 / T_COLD - 1 / T_REF))


# Triple-dipole energy: undamped, with one centre for each dimer.
def triple_dipole(cutoff):
    r = neighbour_indices(cell, cutoff) @ cell
    a2 = np.sum(r**2, axis=1)
    dots = r @ r.T
    c2 = a2[:, None] + a2[None, :] - 2 * dots
    np.fill_diagonal(c2, 1.0)
    product = a2[:, None] * a2[None, :] * c2
    cosines = (dots * (a2[:, None] - dots) * (a2[None, :] - dots)) / product
    terms = (1 + 3 * cosines) / product**1.5
    np.fill_diagonal(terms, 0.0)
    c6_dimer = 4 * (4 * EPS * SIGMA**6)
    c9 = 0.75 * (2 * POLARIZABILITY) * c6_dimer
    return c9 * np.sum(terms) / 6


triple_small, triple = triple_dipole(2.4), triple_dipole(3.2)
assert abs(triple - triple_small) < 0.05 * abs(triple)

# Zero-point estimates from curvatures; the other dimers stay fixed.
dimer_mass = 2 * (26.982 + 3 * 12.011 + 9 * 1.008) * const.atomic_mass


def cage_energy(shift):
    r2 = np.sum((site_vectors + shift)**2, axis=2)
    s6 = (SIGMA**2 / r2)**3
    return 4 * EPS * np.sum(s6**2 - s6)


def half_quantum(curvature, mass):
    omega = np.sqrt(curvature * const.e / 1e-18 / mass)
    return const.hbar * omega / (2 * const.e)


step = 1e-4
cage_curvatures = [(cage_energy(step * u) + cage_energy(-step * u)
                    - 2 * cage_energy(0 * u)) / step**2 for u in np.eye(3)]
assert min(cage_curvatures) > 0
lattice_zpe = sum(half_quantum(c, dimer_mass) for c in cage_curvatures)


def relaxed_bridge(d):
    return bridge_energy(d, relaxed_q(d), relaxed_q(d))


bond_curvature = (relaxed_bridge(gas_d + step) + relaxed_bridge(gas_d - step)
                  - 2 * relaxed_bridge(gas_d)) / step**2
bond_zpe = half_quantum(bond_curvature, dimer_mass / 4)


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


show("LJ well depth", EPS, "eV", 3)
show("LJ diameter", SIGMA, "nm", 2)
show("Bridge parameter W0", BRIDGE_W, "eV", 2)
show("Bridge coupling g", COUPLING, "eV", 2)
show("Deformation stiffness K", STIFFNESS, "eV", 2)
show("Morse reference length", BRIDGE_LENGTH, "nm", 2)
show("Morse exponent", MORSE_ALPHA, "1/nm", 1)
show("Gas dimer energy", dimer_energy, "eV")
show("Dimer dissociation D_e", dissociation, "eV")
show("Dimer dissociation D_e", dissociation * EV_TO_KJMOL, "kJ/mol", 1)
show("Bridge-breaking work", bond_work, "eV")
show("Gas bridge length", gas_d, "nm")
show("Crystal bridge length", crystal_d, "nm")
show("Nearest intermolecular site distance", nearest_site, "nm")
show("Crystal volume per dimer", abs(np.linalg.det(cell)), "nm^3")
show("Crystal energy per dimer", crystal, "eV")
show("Packing energy per dimer", packing, "eV")
show("Crystal strain per dimer", dimer_strain, "eV", 6)
show("Correct lattice energy per dimer", lattice, "eV")
show("Correct lattice energy per dimer", lattice * EV_TO_KJMOL, "kJ/mol", 1)
show("Crystal-separation work per dimer", sep_work, "eV")
show("Correct lattice energy per AlMe3", lattice / 2, "eV")
show("Monomer difference X per AlMe3", monomer_difference, "eV")
show("X per AlMe3", monomer_difference * EV_TO_KJMOL, "kJ/mol", 1)
show("Monomer difference 2X per dimer", 2 * monomer_difference, "eV")
show("Deformation energy per monomer", deformation, "eV")
show("Frozen-monomer difference per AlMe3", frozen_difference, "eV")
show("Control monomer lattice energy", mono_crystal, "eV")
show("Control separation work", mono_work, "eV")
show("Cutoff shift, 3.0 to 4.5 nm", cutoff_shift * 1000, "meV/dimer", 4)
show("Spread of three relaxed packings", packing_spread * 1000, "meV/dimer", 3)
show("Reference temperature", T_REF, "K", 0)
show("Reference dimer pressure", P_REF, "Torr", 1)
show("Monomer partial pressure there", vapour(T_REF)[1], "Torr", 6)
show("Apparent energy, total pressure", total_slope, "eV")
show("Apparent energy, monomer pressure", monomer_slope, "eV")
show("Cold-source temperature", T_COLD, "K", 0)
show("Cold pressure, correct energy", cold_pressure(-lattice), "Torr")
show("Cold pressure, using -X", cold_pressure(-monomer_difference), "Torr")
show("Cold pressure, using -2X", cold_pressure(-2 * monomer_difference), "Torr")
show("Dissociation entropy", ENTROPY * 1000, "meV/K", 2)
show("Dissociated fraction, 300 K and 10 Torr", 100 * cool_fraction, "%", 3)
show("Dissociated fraction, 500 K and 1 Torr", 100 * hot_fraction, "%", 2)
show("Monomer polarizability volume", POLARIZABILITY, "nm^3", 3)
show("Neglected triple-dipole energy", triple, "eV/dimer")
show("Its shift, cutoff 2.4 to 3.2 nm", triple - triple_small, "eV/dimer", 5)
show("Translational zero-point estimate", lattice_zpe * 1000, "meV/dimer", 2)
show("Bridge-stretch zero-point estimate", bond_zpe * 1000, "meV/dimer", 2)
show("Thermal enthalpy correction 2kT at 270 K", 2 * KB * T_REF, "eV/dimer")
print("success")
```

Output:

```
LJ well depth: 0.035 eV
LJ diameter: 0.55 nm
Bridge parameter W0: 0.64 eV
Bridge coupling g: 0.50 eV
Deformation stiffness K: 1.00 eV
Morse reference length: 0.26 nm
Morse exponent: 15.0 1/nm
Gas dimer energy: -0.8900 eV
Dimer dissociation D_e: 0.8900 eV
Dimer dissociation D_e: 85.9 kJ/mol
Bridge-breaking work: 0.8900 eV
Gas bridge length: 0.2600 nm
Crystal bridge length: 0.2577 nm
Nearest intermolecular site distance: 0.5818 nm
Crystal volume per dimer: 0.2192 nm^3
Crystal energy per dimer: -1.6697 eV
Packing energy per dimer: -0.7811 eV
Crystal strain per dimer: 0.001390 eV
Correct lattice energy per dimer: -0.7797 eV
Correct lattice energy per dimer: -75.2 kJ/mol
Crystal-separation work per dimer: 0.7797 eV
Correct lattice energy per AlMe3: -0.3899 eV
Monomer difference X per AlMe3: -0.8349 eV
X per AlMe3: -80.6 kJ/mol
Monomer difference 2X per dimer: -1.6697 eV
Deformation energy per monomer: 0.1247 eV
Frozen-monomer difference per AlMe3: -0.9596 eV
Control monomer lattice energy: -0.3014 eV
Control separation work: 0.3014 eV
Cutoff shift, 3.0 to 4.5 nm: -0.0688 meV/dimer
Spread of three relaxed packings: 0.000 meV/dimer
Reference temperature: 270 K
Reference dimer pressure: 2.0 Torr
Monomer partial pressure there: 0.006570 Torr
Apparent energy, total pressure: 0.7799 eV
Apparent energy, monomer pressure: 0.8349 eV
Cold-source temperature: 250 K
Cold pressure, correct energy: 0.1370 Torr
Cold pressure, using -X: 0.1133 Torr
Cold pressure, using -2X: 0.0064 Torr
Dissociation entropy: 1.80 meV/K
Dissociated fraction, 300 K and 10 Torr: 0.497 %
Dissociated fraction, 500 K and 1 Torr: 99.79 %
Monomer polarizability volume: 0.008 nm^3
Neglected triple-dipole energy: 0.1275 eV/dimer
Its shift, cutoff 2.4 to 3.2 nm: 0.00107 eV/dimer
Translational zero-point estimate: 8.32 meV/dimer
Bridge-stretch zero-point estimate: 12.20 meV/dimer
Thermal enthalpy correction 2kT at 270 K: 0.0465 eV/dimer
success
```
